# Plane-wave cutoff and kinetic-energy preconditioning in conjugate-gradient eigensolvers: a numerical check

```python
"""Iteration count of conjugate-gradient (CG) eigensolvers in plane waves.

Result under test: for H = T + V (T kinetic, V bounded local potential), CG
minimization of the Rayleigh quotient from a rough start needs a number of
steps growing roughly as sqrt(E_cut), because the condition number
    kappa = (eps_max - eps1) / (eps2 - eps1)
grows as E_cut. With the preconditioner K = 1/(T + tau) the condition number
is bounded independently of E_cut:
    mu_max <= max(1, (vmax - eps1)/tau)
    mu_2   >= gap / (gap + tau + eps1 - vmin),  gap = eps2 - eps1,
where mu are eigenvalues of (H - eps1) x = mu (T + tau) x.
Energies are in eV, lengths in nm. The potential is a round-number model.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.linalg import eigh
from scipy.optimize import linprog
from scipy import constants as const

CELL = 0.5
HB2_2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
G_UNIT = 2 * np.pi / CELL
KIN_UNIT = HB2_2M * G_UNIT**2
WIDTH = 0.08
DEPTH_CENTRE, DEPTH_SIDE = 50.0, 40.0
SIDE = np.array([0.15, 0.11, 0.06])      # side wells at +SIDE and -SIDE
TAU = 20.0
TOL = 1e-7
LATE = 0.1          # energy error at which the late stage begins
CUTOFFS = [100.0, 200.0, 400.0, 800.0, 1600.0]
SEEDS = [1, 2, 3]


def integer_vectors(max_norm2):
    m = int(np.sqrt(max_norm2)) + 1
    r = np.arange(-m, m + 1)
    v = np.array(np.meshgrid(r, r, r, indexing="ij")).reshape(3, -1).T
    n2 = (v**2).sum(axis=1)
    keep = n2 <= max_norm2
    v, n2 = v[keep], n2[keep]
    return v[np.argsort(n2, kind="stable")]


# Fourier series of the potential (real coefficients: inversion symmetry)
SHIFTS = integer_vectors(6)
g_shift = G_UNIT * SHIFTS
V_COEF = (-(2 * np.pi)**1.5 * WIDTH**3 / CELL**3
          * np.exp(-0.5 * WIDTH**2 * (g_shift**2).sum(axis=1))
          * (DEPTH_CENTRE + 2 * DEPTH_SIDE * np.cos(g_shift @ SIDE)))
frac = np.arange(32) / 32
points = np.array(np.meshgrid(frac, frac, frac)).reshape(3, -1).T
v_real = np.cos(2 * np.pi * points @ SHIFTS.T) @ V_COEF
VMIN, VMAX = v_real.min(), v_real.max()


def hamiltonian(cutoff):
    """Sparse H and the kinetic energies of its plane waves."""
    m = integer_vectors(cutoff / KIN_UNIT)
    kinetic = KIN_UNIT * (m**2).sum(axis=1)
    n = len(m)
    off = np.abs(m).max() + np.abs(SHIFTS).max()
    table = -np.ones((2 * off + 1,) * 3, dtype=int)
    table[tuple((m + off).T)] = np.arange(n)
    rows, cols, vals = [], [], []
    for s, c in zip(SHIFTS, V_COEF):
        target = table[tuple((m + s + off).T)]
        ok = np.nonzero(target >= 0)[0]
        rows.append(target[ok])
        cols.append(ok)
        vals.append(np.full(len(ok), c))
    pot = sp.csr_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(n, n))
    return (pot + sp.diags(kinetic)).tocsr(), kinetic


def lowest(matrix, k):
    """Lowest k eigenpairs; the shift avoids a relative test near zero."""
    n = matrix.shape[0]
    start = np.random.default_rng(0).standard_normal(n)
    w, v = eigsh((matrix + 100.0 * sp.identity(n)).tocsr(), k=k, which="SA",
                 ncv=40, tol=1e-9, v0=start)
    order = np.argsort(w)
    return w[order] - 100.0, v[:, order]


def highest(matrix):
    start = np.random.default_rng(0).standard_normal(matrix.shape[0])
    return eigsh(matrix, k=1, which="LA", ncv=40, tol=1e-3, v0=start,
                 return_eigenvectors=False)[0]


def cg_errors(matrix, precond, start, target, locked=None):
    """Energy errors of locally optimal CG, one new product H*z per step.

    Each step minimizes the energy over the current vector, the
    preconditioned gradient and the previous direction. The previous
    direction is dropped once, when the error first falls below LATE.
    """
    def project(y):
        return y if locked is None else y - locked @ (locked.T @ y)
    x = project(start)
    x = x / np.linalg.norm(x)
    hx = matrix @ x
    errors, p, hp, restarted = [], None, None, False
    for _ in range(4000):
        energy = x @ hx
        errors.append(energy - target)
        if errors[-1] < TOL:
            # the updated product H*x must agree with a fresh one
            assert abs(x @ (matrix @ x) - energy) < 0.1 * TOL
            return np.array(errors)
        if errors[-1] < LATE and not restarted:
            p, restarted = None, True
        z = project(precond * project(energy * x - hx))
        z = z - x * (x @ z)
        z = z / np.linalg.norm(z)
        vectors, images = [x, z], [hx, matrix @ z]
        if p is not None:
            size = np.linalg.norm(p)
            q, hq = p / size, hp / size
            for _pass in range(2):
                for vec, img in zip(vectors[:2], images[:2]):
                    overlap = vec @ q
                    q, hq = q - overlap * vec, hq - overlap * img
            rest = np.linalg.norm(q)
            if rest > 1e-6:
                vectors.append(q / rest)
                images.append(hq / rest)
        vecs, imgs = np.array(vectors), np.array(images)
        small = vecs @ imgs.T
        coef = np.linalg.eigh(0.5 * (small + small.T))[1][:, 0]
        p, hp = coef[1:] @ vecs[1:], coef[1:] @ imgs[1:]
        x, hx = coef[0] * x + p, coef[0] * hx + hp
        norm = np.linalg.norm(x)
        x, hx = x / norm, hx / norm
    raise RuntimeError("CG did not converge")


def frozen_steps(matrix, e1, psi, start, reduction):
    """Linear CG steps that reduce <e|H - eps1|e> by the given factor."""
    err = start - psi * (psi @ start)
    grad = matrix @ err - e1 * err
    direction = -grad
    first, steps = err @ grad, 0
    while err @ grad > reduction * first:
        image = matrix @ direction - e1 * direction
        old = grad @ grad
        length = old / (direction @ image)
        err = err + length * direction
        grad = grad + length * image
        direction = -grad + (grad @ grad / old) * direction
        steps += 1
        assert steps < 4000
    return steps


def late_steps(errors):
    """Steps taken between energy errors of LATE and TOL."""
    return len(errors) - 1 - np.argmax(errors < LATE)


def chebyshev_steps(kappa, reduction):
    """Steps that guarantee the given reduction of the energy error."""
    return (np.arccosh(1 / np.sqrt(reduction))
            / np.arccosh((kappa + 1) / (kappa - 1)))


def slope(values):
    return np.polyfit(np.log(CUTOFFS), np.log(values), 1)[0]


# --- optimal polynomials found by linear programming -----------------------
DEG, KAPPA_LP = 8, 50.0
nodes = np.cos(np.linspace(0, np.pi, 401))
basis = np.polynomial.chebyshev.chebvander(nodes, DEG)
at_zero = np.polynomial.chebyshev.chebvander(
    np.array([-(KAPPA_LP + 1) / (KAPPA_LP - 1)]), DEG)
ones = np.ones((len(nodes), 1))
lp = linprog(np.r_[np.zeros(DEG + 1), 1.0],
             A_ub=np.block([[basis, -ones], [-basis, -ones]]),
             b_ub=np.zeros(2 * len(nodes)),
             A_eq=np.c_[at_zero, 0.0], b_eq=[1.0],
             bounds=[(None, None)] * (DEG + 2), method="highs")
assert lp.status == 0
lp_best = lp.fun
cheb_best = 1 / np.cosh(DEG * np.arccosh((KAPPA_LP + 1) / (KAPPA_LP - 1)))
assert abs(lp_best / cheb_best - 1) < 5e-3      # finite set of nodes

G_OVER_L = 0.005
at_gap = np.polynomial.chebyshev.chebvander(
    np.array([-1 + 2 * G_OVER_L]), DEG)
at_end = np.polynomial.chebyshev.chebvander(np.array([-1.0]), DEG)
lp = linprog(at_gap[0], A_ub=np.vstack([basis, -basis]),
             b_ub=np.ones(2 * len(nodes)), A_eq=at_end, b_eq=[1.0],
             bounds=[(None, None)] * (DEG + 1), method="highs")
assert lp.status == 0
drop, markov = 1 - lp.fun, 2 * DEG**2 * G_OVER_L
assert 0.8 * markov < drop < 1.001 * markov

# --- dense checks in the smallest basis ------------------------------------
h_small, t_small = hamiltonian(CUTOFFS[0])
dense = h_small.toarray()
assert np.allclose(dense, dense.T)
w_all, v_all = np.linalg.eigh(dense)
assert np.allclose(w_all[:2], lowest(h_small, 2)[0], atol=1e-7)


def rayleigh(y):
    return y @ dense @ y / (y @ y)


for j in (1, len(w_all) - 1):
    s = 1e-3
    curv = (rayleigh(v_all[:, 0] + s * v_all[:, j])
            + rayleigh(v_all[:, 0] - s * v_all[:, j])
            - 2 * rayleigh(v_all[:, 0])) / s**2
    assert abs(curv / (2 * (w_all[j] - w_all[0])) - 1) < 1e-4
shifted = dense - w_all[0] * np.eye(len(w_all))
mu_dense = eigh(shifted, np.diag(t_small + TAU), eigvals_only=True)
proj = np.eye(len(w_all)) - np.outer(v_all[:, 0], v_all[:, 0])
mu_proj = np.sort(np.linalg.eigvals(
    proj @ np.diag(1 / (t_small + TAU)) @ proj @ shifted).real)
assert np.allclose(mu_dense[1:], mu_proj[1:], atol=1e-7)

# --- cutoff scan -----------------------------------------------------------
table = []
for cutoff in CUTOFFS:
    h, kin = hamiltonian(cutoff)
    n = len(kin)
    (e1, e2), states = lowest(h, 2)
    gap = e2 - e1
    e_max = highest(h)
    assert kin.max() + VMIN < e_max < kin.max() + VMAX
    kappa = (e_max - e1) / gap
    root = sp.diags(1 / np.sqrt(kin + TAU))
    pre = (root @ (h - e1 * sp.identity(n)) @ root).tocsr()
    mu2 = lowest(pre, 2)[0][1]
    mu_max = highest(pre)
    if cutoff == CUTOFFS[0]:
        assert abs(mu2 - mu_dense[1]) < 1e-6
    mu2_bound = gap / (gap + TAU + e1 - VMIN)
    mu_max_bound = max(1.0, (VMAX - e1) / TAU)
    assert mu2 >= mu2_bound and mu_max <= mu_max_bound + 1e-9
    kappa_p = mu_max / mu2
    runs = {"plain": [], "prec": [], "soft": []}
    late = {"plain": [], "prec": []}
    for seed in SEEDS:
        x0 = np.random.default_rng(seed).standard_normal(n)
        for name, k_diag in (("plain", np.ones(n)),
                             ("prec", 1 / (kin + TAU))):
            err = cg_errors(h, k_diag, x0, e1)
            runs[name].append(len(err) - 1)
            late[name].append(late_steps(err))
        soft = np.where(kin <= 50.0, x0, 0.0)
        runs["soft"].append(len(cg_errors(h, np.ones(n), soft, e1)) - 1)
    frozen = frozen_steps(h, e1, states[:, 0], x0 / (kin + TAU), TOL / LATE)
    row = dict(cutoff=cutoff, n=n, e1=e1, gap=gap, e_max=e_max, kappa=kappa,
               kappa_p=kappa_p, kp_bound=mu_max_bound / mu2_bound,
               mu2=mu2, mu_max=mu_max, frozen=frozen,
               late_plain=np.mean(late["plain"]),
               late_prec=np.mean(late["prec"]),
               lim_plain=chebyshev_steps(kappa, TOL / LATE),
               lim_prec=chebyshev_steps(kappa_p, TOL / LATE),
               **{key: np.mean(val) for key, val in runs.items()})
    # the limit is a real number, a step count is rounded up
    assert frozen <= row["lim_plain"] + 1, (cutoff, frozen, row["lim_plain"])
    assert row["late_plain"] <= 1.15 * row["lim_plain"] + 2, (
        cutoff, gap, row["late_plain"], row["lim_plain"], frozen)
    assert row["late_prec"] <= 1.15 * row["lim_prec"] + 2, (
        cutoff, gap, row["late_prec"], row["lim_prec"])
    table.append(row)
    if cutoff == 400.0:
        h_mid, kin_mid = h, kin


def column(key):
    return np.array([r[key] for r in table])


s_kappa, s_kp = slope(column("kappa")), slope(column("kappa_p"))
s_plain, s_prec = slope(column("plain")), slope(column("prec"))
s_soft = slope(column("soft"))
s_late = slope(column("late_plain"))
counts = [(r["plain"], r["prec"], r["soft"]) for r in table]
assert 0.85 < s_kappa < 1.05 and abs(s_kp) < 0.1, (s_kappa, s_kp)
assert 0.35 < s_plain < 0.70 and abs(s_prec) < 0.15, (
    s_plain, s_prec, counts)
assert s_soft < s_plain, (s_soft, s_plain, counts)
assert table[-1]["soft"] < table[-1]["plain"], counts

# --- choice of tau at the largest cutoff -----------------------------------
taus = [1.0, 5.0, 20.0, 100.0, 1000.0, 1e5]
x0 = np.random.default_rng(SEEDS[0]).standard_normal(n)
tau_steps = [len(cg_errors(h, 1 / (kin + t), x0, e1)) - 1 for t in taus]
assert tau_steps[2] < 0.5 * tau_steps[-1], tau_steps
assert abs(tau_steps[-1] / table[-1]["plain"] - 1) < 0.2, tau_steps

# --- neglected effects, at 400 eV ------------------------------------------
n_mid = len(kin_mid)
x0 = np.random.default_rng(SEEDS[0]).standard_normal(n_mid)
flat, kdiag = np.ones(n_mid), 1 / (kin_mid + TAU)
PROJ_WIDTH, PROJ_STRENGTH = 0.03, 100.0
beta_vec = np.exp(-0.5 * PROJ_WIDTH**2 * kin_mid / HB2_2M)
beta_vec /= np.linalg.norm(beta_vec)
h_nl = (h_mid + sp.csr_matrix(
    PROJ_STRENGTH * np.outer(beta_vec, beta_vec))).tocsr()
w_nl, _ = lowest(h_nl, 2)
nl_plain = len(cg_errors(h_nl, flat, x0, w_nl[0])) - 1
nl_prec = len(cg_errors(h_nl, kdiag, x0, w_nl[0])) - 1

w_mid, v_mid = lowest(h_mid, 5)
lock = v_mid[:, :3]
b4_plain = len(cg_errors(h_mid, flat, x0, w_mid[3], lock)) - 1
b4_prec = len(cg_errors(h_mid, kdiag, x0, w_mid[3], lock)) - 1
hartree = const.e / (const.epsilon_0 * (G_UNIT * 1e9)**2
                     * (CELL * 1e-9)**3)
screen = 1 + 4 * hartree / (w_mid[1] - w_mid[0])

# --- output ----------------------------------------------------------------
print(f"cell edge {CELL} nm; well width {WIDTH} nm")
print(f"well depths: centre {DEPTH_CENTRE}, sides {DEPTH_SIDE} eV")
print(f"side wells at +/- {SIDE.tolist()} nm")
print(f"Fourier terms in V: {len(SHIFTS)}")
print(f"smallest nonzero kinetic energy {KIN_UNIT:.3f} eV")
print(f"V min {VMIN:.2f} eV, V max {VMAX:.2f} eV")
print(f"tau {TAU} eV; restart at {LATE} eV, stop at {TOL:.0e} eV error")
print(f"random starts averaged: {len(SEEDS)}")
print("Ecut/eV, plane waves, eps1/eV, gap/eV, eps_max/eV")
for r in table:
    print(f"{r['cutoff']:6.0f} {r['n']:6d} {r['e1']:10.5f} "
          f"{r['gap']:8.4f} {r['e_max']:8.1f}")
print("Ecut/eV, kappa, mu2, mu_max, kappa_P, bound on kappa_P")
for r in table:
    print(f"{r['cutoff']:6.0f} {r['kappa']:7.1f} {r['mu2']:.4f} "
          f"{r['mu_max']:.4f} {r['kappa_p']:6.2f} {r['kp_bound']:6.2f}")
print("Ecut/eV, steps: plain, preconditioned, plain soft start")
for r in table:
    print(f"{r['cutoff']:6.0f} {r['plain']:7.1f} {r['prec']:6.1f} "
          f"{r['soft']:7.1f}")
print("Ecut/eV, late steps: plain, frozen, limit; prec., limit")
for r in table:
    print(f"{r['cutoff']:6.0f} {r['late_plain']:6.1f} {r['frozen']:4d} "
          f"{r['lim_plain']:6.1f} {r['late_prec']:6.1f} "
          f"{r['lim_prec']:6.1f}")
print(f"exponents in Ecut: kappa {s_kappa:.3f}, kappa_P {s_kp:.3f}")
print(f"exponents, steps: plain {s_plain:.3f}, prec. {s_prec:.3f}")
print(f"exponents: soft start {s_soft:.3f}, late plain {s_late:.3f}")
print("steps at 1600 eV (one start) for tau in eV:")
print("  " + ", ".join(f"{t:g}: {c}" for t, c in zip(taus, tau_steps)))
print(f"degree {DEG}, kappa {KAPPA_LP:g}: best polynomial {lp_best:.5f}")
print(f"  Chebyshev value {cheb_best:.5f}")
print(f"degree {DEG}, g/L {G_OVER_L}: drop {drop:.4f}, "
      f"Markov limit {markov:.4f}")
print(f"projector: width {PROJ_WIDTH} nm, strength {PROJ_STRENGTH} eV")
print(f"  at 400 eV: gap {w_nl[1] - w_nl[0]:.3f} eV, "
      f"eps1 shift {w_nl[0] - w_mid[0]:.3f} eV")
print(f"  steps (one start): plain {nl_plain}, prec. {nl_prec}")
print(f"band 4 at 400 eV: gap to band 5 {w_mid[4] - w_mid[3]:.4f} eV")
print(f"  steps (one start): plain {b4_plain}, prec. {b4_prec}")
print(f"Hartree kernel at smallest G {hartree:.3f} eV")
print(f"  bound on its screening factor {screen:.2f}")
print("success")
```

It prints:

```
cell edge 0.5 nm; well width 0.08 nm
well depths: centre 50.0, sides 40.0 eV
side wells at +/- [0.15, 0.11, 0.06] nm
Fourier terms in V: 81
smallest nonzero kinetic energy 6.016 eV
V min -50.62 eV, V max 0.29 eV
tau 20.0 eV; restart at 0.1 eV, stop at 1e-07 eV error
random starts averaged: 3
Ecut/eV, plane waves, eps1/eV, gap/eV, eps_max/eV
   100    257  -25.51764   6.3930     88.6
   200    799  -25.53774   6.3944    193.7
   400   2301  -25.53777   6.3944    392.6
   800   6403  -25.53777   6.3944    787.2
  1600  18037  -25.53777   6.3944   1588.8
Ecut/eV, kappa, mu2, mu_max, kappa_P, bound on kappa_P
   100    17.9 0.1942 1.1868   6.11  10.40
   200    34.3 0.1937 1.1876   6.13  10.40
   400    65.4 0.1937 1.1876   6.13  10.40
   800   127.1 0.1937 1.1876   6.13  10.40
  1600   252.5 0.1937 1.1876   6.13  10.40
Ecut/eV, steps: plain, preconditioned, plain soft start
   100    29.0   15.0    25.7
   200    44.7   15.3    37.3
   400    65.3   15.3    52.3
   800    98.7   16.3    73.0
  1600   149.7   16.3   103.7
Ecut/eV, late steps: plain, frozen, limit; prec., limit
   100   12.3   11   15.8    7.3    8.9
   200   17.7   15   22.0    7.3    8.9
   400   24.3   21   30.6    7.0    8.9
   800   34.3   28   42.7    8.0    8.9
  1600   48.3   38   60.3    8.0    8.9
exponents in Ecut: kappa 0.953, kappa_P 0.001
exponents, steps: plain 0.588, prec. 0.034
exponents: soft start 0.500, late plain 0.490
steps at 1600 eV (one start) for tau in eV:
  1: 21, 5: 17, 20: 16, 100: 28, 1000: 87, 100000: 167
degree 8, kappa 50: best polynomial 0.20285
  Chebyshev value 0.20285
degree 8, g/L 0.005: drop 0.5754, Markov limit 0.6400
projector: width 0.03 nm, strength 100.0 eV
  at 400 eV: gap 0.003 eV, eps1 shift 6.392 eV
  steps (one start): plain 129, prec. 33
band 4 at 400 eV: gap to band 5 0.0925 eV
  steps (one start): plain 180, prec. 46
Hartree kernel at smallest G 0.917 eV
  bound on its screening factor 1.57
success
```
